# Cubic Rashba splitting of two-dimensional heavy holes

In the axial Luttinger model, the lowest heavy-hole subband of a square well in a weak electric field splits into two branches, separated by $2\beta k^3$ through third order in the in-plane wave vector $k$. This page derives $\beta$ from the four-band Luttinger Hamiltonian with biaxial strain. It then derives the population difference of the two branches.

## Premises and conventions

- Energies are hole energies, counted upward into the valence band. The free-electron mass is $m_0$, and $e>0$.
- The states are the four $J=3/2$ valence states, ordered as $J_z=+\tfrac32,+\tfrac12,-\tfrac12,-\tfrac32$. Their Luttinger parameters $\gamma_1,\gamma_2,\gamma_3$ are constant in the well, with $\gamma_2,\gamma_3>0$ and $\gamma_1>2\gamma_2$.
- The growth axis is $z$, along a cubic axis. The well has hard walls at $z=\pm d/2$.
- In the plane, $k_\pm=k_x\pm ik_y=ke^{\pm i\theta}$. Along the axis, $k_z=-i\partial_z$.
- Biaxial strain raises the light holes by $\Delta\ge0$ relative to the heavy holes: $H_{\rm strain}=\tfrac{\Delta}{2}\left(\tfrac94-J_z^2\right)$.
- A uniform field $F>0$ points along $+z$, so the potential energy of a hole is $V=-eFz$. We work to first order in $F$.
- The in-plane wave vector is small. We keep terms through $k^3$.

## Step 1: the Luttinger matrix

The Luttinger Hamiltonian for holes is

$$
H_L=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)\mathbf k^2-2\gamma_2\sum_i k_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big],
$$

where $\mathbf k^2=k^2+k_z^2$. Inserting the spin-3/2 matrices gives

$$
H_L=\begin{pmatrix}H_h&-S&R&0\\-S^\dagger&H_l&0&R\\R^\dagger&0&H_l&S\\0&R^\dagger&S^\dagger&H_h\end{pmatrix}.
$$

The diagonal entries are

$$
H_h=\frac{\hbar^2}{2m_0}\big[(\gamma_1+\gamma_2)k^2+(\gamma_1-2\gamma_2)k_z^2\big],
$$

$$
H_l=\frac{\hbar^2}{2m_0}\big[(\gamma_1-\gamma_2)k^2+(\gamma_1+2\gamma_2)k_z^2\big].
$$

The off-diagonal entries are

$$
S=a\,k_-k_z,\qquad a=\frac{\sqrt3\,\gamma_3\hbar^2}{m_0},
$$

$$
R=-\frac{\sqrt3\hbar^2}{2m_0}\Big[\frac{\gamma_2+\gamma_3}{2}k_-^2+\frac{\gamma_2-\gamma_3}{2}k_+^2\Big].
$$

We now adopt the **axial model**: the $k_+^2$ term in $R$ is set to zero. Then

$$
R=-b\,k_-^2,\qquad b=\frac{\sqrt3\,\bar\gamma\hbar^2}{2m_0},\qquad \bar\gamma=\frac{\gamma_2+\gamma_3}{2}.
$$

## Step 2: eliminating the light holes

At $k=0$ both $S$ and $R$ vanish, so heavy and light holes decouple. The lowest heavy-hole level is a doublet with real envelope $h(z)$ and energy $E_h$. The light-hole levels have real envelopes $l_n(z)$ and energies $E_{l,n}$. Both sets include the field $F$.

The couplings connect the four components in a ring:

$$
+\tfrac32\;\overset{S}{\longleftrightarrow}\;+\tfrac12\;\overset{R}{\longleftrightarrow}\;-\tfrac32\;\overset{S}{\longleftrightarrow}\;-\tfrac12\;\overset{R}{\longleftrightarrow}\;+\tfrac32 .
$$

A path from $+\tfrac32$ to $-\tfrac32$ therefore needs an odd number of $S$ steps and an odd number of $R$ steps. Since $S\propto k$ and $R\propto k^2$, the lowest contribution has one of each and is of order $k^3$. Adding two steps, or a diagonal $k^2$ term, raises the order to at least $k^5$. Second-order perturbation theory thus gives the complete $k^3$ coefficient of the axial model.

The two paths, through $+\tfrac12$ and through $-\tfrac12$, add up to

$$
H_{\uparrow\downarrow}=ab\,k_-^3\sum_n\frac{\langle h|k_z|l_n\rangle\langle l_n|h\rangle-\langle h|l_n\rangle\langle l_n|k_z|h\rangle}{E_h-E_{l,n}} .
$$

Here $\uparrow,\downarrow$ denote $J_z=\pm\tfrac32$. The envelopes are real and vanish at the walls, so integration by parts gives $\langle l_n|k_z|h\rangle=-\langle h|k_z|l_n\rangle$. The two paths add, with the result

$$
H_{\uparrow\downarrow}=2i\,ab\,M\,k_-^3,\qquad
M=\sum_n\frac{\langle h|\partial_z|l_n\rangle\langle l_n|h\rangle}{E_{l,n}-E_h}.
$$

Define $\beta=-2abM$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$, with the Pauli matrices acting on the heavy-hole doublet. The matrix element and its Hermitian conjugate become

$$
\boxed{H_R=i\beta\left(k_+^3\sigma_--k_-^3\sigma_+\right)}
$$

## Step 3: first order in the field

Without field, heavy and light holes have the same hard-wall functions,

$$
\varphi_n(z)=\sqrt{\tfrac2d}\,\sin\!\Big[n\pi\Big(\frac zd+\frac12\Big)\Big],\qquad n=1,2,\dots
$$

With the abbreviations

$$
\varepsilon=\frac{\hbar^2\pi^2}{2m_0d^2},\quad g_h=\gamma_1-2\gamma_2,\quad g_l=\gamma_1+2\gamma_2,\quad s=\frac{\Delta}{\varepsilon},
$$

the heavy-hole levels are $\varepsilon g_hn^2$. The distance from the lowest heavy-hole level to light-hole level $n$ is

$$
D_n=\varepsilon\,(g_ln^2-g_h+s)>0 .
$$

At $F=0$ the overlap $\langle l_n|h\rangle$ selects $n=1$, and $\langle\varphi_1|\partial_z|\varphi_1\rangle=0$. Hence $M=0$, and a finite $\beta$ requires the field.

To expand in $V$, write the sum as $M=\langle h|\partial_z\,G|h\rangle$. Here $G=(H_l-E_h)^{-1}$, where $H_l$ is taken at $k=0$ and includes $\Delta$ and $V$. The diagonal elements $V_{nn}$ vanish by parity, so $E_h$ has no first-order shift. Three changes remain:

1. The function $h$ acquires admixtures $c_n=-V_{n1}/[\varepsilon g_h(n^2-1)]$ of $\varphi_n$. In the bra they contribute $-\sum_nc_n\partial_{1n}/D_1$, because $\partial_{n1}=-\partial_{1n}$.
2. In the ket they contribute $+\sum_nc_n\partial_{1n}/D_n$.
3. The resolvent changes by $-G_0VG_0$, where $G_0$ is $G$ at $F=0$. This contributes $-\sum_n\partial_{1n}V_{n1}/(D_1D_n)$.

Their sum is

$$
M=\sum_{n\ge2}\partial_{1n}V_{n1}\left[\frac{1}{\varepsilon g_h(n^2-1)}\left(\frac1{D_1}-\frac1{D_n}\right)-\frac1{D_1D_n}\right].
$$

Since $D_n-D_1=\varepsilon g_l(n^2-1)$, the bracket reduces to

$$
\frac{g_l-g_h}{g_h}\,\frac1{D_1D_n}=\frac{4\gamma_2}{\gamma_1-2\gamma_2}\,\frac1{D_1D_n}.
$$

## Step 4: matrix elements and the coefficient

With $x=\pi(z/d+1/2)$, the elements for even $n$ are

$$
\partial_{1n}=\frac{2n}{d}\int_0^\pi\sin x\cos nx\,dx=-\frac{4n}{d(n^2-1)},
$$

$$
z_{n1}=\frac{2d}{\pi^2}\int_0^\pi\Big(x-\frac\pi2\Big)\sin x\sin nx\,dx=-\frac{8nd}{\pi^2(n^2-1)^2}.
$$

For odd $n$ both vanish by parity. With $V_{n1}=-eFz_{n1}$,

$$
\partial_{1n}V_{n1}=-\frac{32\,eF}{\pi^2}\,\frac{n^2}{(n^2-1)^3}.
$$

So $M<0$ and $\beta>0$ for the chosen field direction. Reversing the field reverses the sign of $\beta$.

Now insert $2ab=3\gamma_3\bar\gamma\hbar^4/m_0^2$ and $\varepsilon^2=\pi^4\hbar^4/(4m_0^2d^4)$. Both $\hbar$ and $m_0$ cancel, leaving

$$
\boxed{\beta=C(s)\,eF\,d^4}
$$

$$
C(s)=\frac{3\cdot2^9}{\pi^6}\,\frac{\gamma_2\gamma_3\bar\gamma}{(\gamma_1-2\gamma_2)(4\gamma_2+s)}\sum_{n=2,4,\dots}\frac{n^2}{(n^2-1)^3\,(g_ln^2-g_h+s)} .
$$

## Step 5: how the splitting depends on well width

**Unstrained well.** For $\Delta=0$ we have $s=0$, and $C(0)$ depends on the Luttinger parameters alone. Then

$$
\beta\propto F\,d^4 .
$$

**Strained well.** At fixed $\Delta$, the ratio $s=\Delta/\varepsilon$ grows as $d^2$, so $C$ also depends on width. The local exponent at fixed $F$ and $\Delta$ is

$$
\nu=\frac{\partial\ln\beta}{\partial\ln d}=4-2s\left[\frac1{4\gamma_2+s}+\frac{\sum_n w_n/(g_ln^2-g_h+s)^2}{\sum_n w_n/(g_ln^2-g_h+s)}\right],
$$

where $w_n=n^2/(n^2-1)^3$ and $n$ is even. Each of the two terms in the bracket, multiplied by $s$, lies between 0 and 1. Therefore $0<\nu\le4$.

**Strain-dominated limit.** For $s\to\infty$, the sum in $C(s)$ tends to $\sum_nw_n/s$. Completeness of the $\varphi_n$ supplies its value:

$$
\frac{32}{\pi^2}\sum_{n=2,4,\dots}w_n=\sum_n\partial_{1n}z_{n1}=\langle\varphi_1|\partial_z(z\varphi_1)\rangle=1-\frac12=\frac12 .
$$

Thus $\sum_nw_n=\pi^2/64$, and

$$
\beta\to\frac{24\,\gamma_2\gamma_3\bar\gamma}{\gamma_1-2\gamma_2}\left(\frac{\hbar^2}{2m_0}\right)^2\frac{eF}{\Delta^2}.
$$

The width has dropped out. The $d^4$ law therefore belongs to a fixed ratio $s$, including the unstrained case $s=0$.

## Step 6: in-plane mass and dispersion

The same elimination changes the $k^2$ term. A path that returns to its starting component with two $S$ steps contributes

$$
-a^2k^2\sum_n\frac{|\partial_{1n}|^2}{D_n}
$$

to each heavy-hole state. Corrections linear in $F$ vanish, because reflection $z\to-z$ reverses $F$ but leaves this diagonal term unchanged. Inserting $\partial_{1n}$ gives

$$
\frac{m_0}{m}=\gamma_1+\gamma_2-X,\qquad
X=\frac{3\cdot2^6\,\gamma_3^2}{\pi^2}\sum_{n=2,4,\dots}\frac{n^2}{(n^2-1)^2(g_ln^2-g_h+s)} .
$$

We assume $m>0$. Two $R$ steps contribute at order $k^4$, which is dropped.

In polar form the spin-orbit term is

$$
H_R=\beta k^3\left(-\sin3\theta\,\sigma_x+\cos3\theta\,\sigma_y\right).
$$

Its square is $\beta^2k^6$ times the unit matrix and its trace is zero. Relative to the subband edge, the energies are therefore

$$
\boxed{E_\pm(k)=\frac{\hbar^2k^2}{2m}\pm\beta k^3}
$$

When $\mathbf k$ turns once around the origin, the pseudospin direction turns three times. This is the triple winding of the heavy-hole states.

## Step 7: population imbalance

Take non-interacting holes at zero temperature, with only the lowest subband occupied. Let the Fermi wave vectors lie below $\hbar^2/(3m\beta)$, where $E_-$ has its maximum. Each branch then fills one disc, with density $p_\pm=k_{F\pm}^2/(4\pi)$.

Equal Fermi energies require

$$
\frac{\hbar^2}{2m}\left(k_{F-}^2-k_{F+}^2\right)=\beta\left(k_{F-}^3+k_{F+}^3\right).
$$

Dividing by $4\pi\hbar^2/(2m)$ gives

$$
\Delta p=p_--p_+=\frac{m\beta}{2\pi\hbar^2}\left(k_{F-}^3+k_{F+}^3\right).
$$

The total density $p=p_++p_-$ fixes $k_{F\mp}^2=2\pi p\,(1\pm\Delta p/p)$. In the sum of cubes the linear terms in $\Delta p/p$ cancel, and the first correction is the relative amount $\tfrac38(\Delta p/p)^2$. To first order in $\beta$,

$$
\boxed{\Delta p=\frac{m\beta\,(2\pi p)^{3/2}}{\pi\hbar^2}}
$$

The lower branch holds more carriers.

## Numerical illustration: a strained Ge/SiGe hole well

The hole density is $p=$ 3 × 10¹¹ cm⁻². The model well has an assumed width $d=$ 12 nm and an assumed strain splitting $\Delta=$ 60 meV. The assumed Luttinger parameters are $\gamma_1=$ 13, $\gamma_2=$ 4 and $\gamma_3=$ 5.5.

**Field.** Let the field vanish below the well, so that the holes are the source of the field above it. Gauss's law gives $ep/(\epsilon_r\epsilon_0)$ on the upper side. For charge density $\rho=\epsilon_r\epsilon_0\,d\mathcal E/dz$, the density-weighted mean field is

$$
F=\frac{\int\rho\,\mathcal E\,dz}{\int\rho\,dz}=\frac{ep}{2\epsilon_r\epsilon_0}.
$$

The model replaces the varying field by this uniform one. With the compiled static dielectric constant of Ge, $\epsilon_r=$ 16.2 (300 K, Ioffe Institute), used throughout the structure, $F=$ 1.68 × 10⁶ V/m. The resulting admixture of the second heavy-hole function is $|c_2|=$ 0.0925.

**Coefficient.** The confinement unit is $\varepsilon=$ 2.61 meV, so $s=$ 23.0. The formulas above give:

| Quantity | Model value |
|---|---|
| $C(s)$ | 0.00126 |
| $\beta$ | 43.7 meV nm³ |
| local width exponent $\nu$ | 2.37 |
| $m/m_0$ | 0.0700 |
| $k_F=\sqrt{2\pi p}$ | 0.137 nm⁻¹ |
| splitting $2\beta k_F^3$ | 0.226 meV |
| imbalance $\Delta p$ | 3.31 × 10⁹ cm⁻² |
| $\Delta p/p$ | 1.10 percent |

**Check by diagonalisation.** The axial Hamiltonian, with the same parameters and field, can be diagonalised in the first ten functions $\varphi_n$ for each of the four components. At $k_F$ the two lowest levels then differ by 0.255 meV. The difference from $2\beta k_F^3$ comes from higher orders in $F$ and $k$ and from the finite basis.

These values belong to the model well. With its strain splitting held fixed, a small relative change in width changes $\beta$ by $\nu$ times that relative change, at constant field.